# How oxidant pressure enters the linear-parabolic law of thermal oxidation

**Q.** When silicon oxidizes, the growing oxide buries the interface where the reaction takes place. The gas never touches that interface, so why should the gas pressure control the growth in any simple way?

**A.** Because the oxidant has to travel from the gas to the interface, and each stage of the journey can be written down. Take a flat oxide of thickness $x$ at fixed temperature. Measure depth $y$ from its outer surface, so that the reacting interface is at $y=x$. New oxide forms at that interface, and the oxide already formed is treated as rigid. Let $C(y)$ be the concentration of dissolved, mobile oxidant and $F$ its flux towards the interface, in molecules per area and time. There are three stages: through the gas next to the surface, through the oxide, and into the reaction.

**Q.** The first stage is in the gas and the other two are in a solid. How can they share one concentration?

**A.** Through Henry's law, which says that the dissolved concentration in equilibrium with a gas is proportional to the partial pressure of the oxidant. Let that pressure be $p$ in the bulk gas and $p_s$ just outside the surface. An ideal gas has $p/k_BT$ molecules per volume, so a gas film with transfer speed $h_g$ carries

$$F=\frac{h_g}{k_BT}(p-p_s).$$

If the oxide surface is in equilibrium with the gas touching it, then $C_0=Hp_s$. Define also $C^*=Hp$, the concentration that would be in equilibrium with the bulk gas. Then $p-p_s=(C^*-C_0)/H$, and

$$F=h\,(C^*-C_0),\qquad h=\frac{h_g}{Hk_BT}.$$

The gas film now appears as a drop in concentration on the solid's scale.

**Q.** For the oxide you will want $F=D(C_0-C_i)/x$, with $C_i$ the concentration at the interface. That is a steady-state formula, but the oxide is growing.

**A.** It is an approximation, and its size can be estimated. The flux entering the oxide differs from the flux consumed by the rate at which the dissolved stock changes. That stock is at most about $C^*x$, so its rate of change is of order $C^*\,dx/dt$. If $N$ oxidant molecules are consumed per volume of oxide formed, the consumed flux is $N\,dx/dt$. The relative difference is therefore of order $C^*/N$. When this is small the flux is nearly uniform, the profile is nearly a straight line, and Fick's law with constant diffusivity $D$ gives your formula. I shall return to the error.

**Q.** And the reaction?

**A.** I assume that it is first order, $F=kC_i$, with $k$ independent of concentration. Now write each stage as a concentration drop:

$$C^*-C_0=\frac Fh,\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac Fk.$$

On adding them, $C_0$ and $C_i$ cancel:

$$C^*=F\left(\frac1h+\frac xD+\frac1k\right).$$

This has the form of three resistances in series. Since $C_i=F/k$, it also gives

$$\frac{C_i}{C^*}=\frac{1}{1+k/h+kx/D}.$$

**Q.** That is a flux. Where do the linear and parabolic coefficients come from?

**A.** From $N\,dx/dt=F$:

$$\frac{dx}{dt}=\frac{C^*/N}{1/k+1/h+x/D}.$$

Multiply numerator and denominator by $2D$, which turns the last term of the denominator into $2x$:

$$(2x+A)\frac{dx}{dt}=B,\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

The left side is the time derivative of $x^2+Ax$. Integration from thickness $x_0$ at $t=0$ gives

$$x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_0^2+Ax_0}{B}.$$

Adding $A^2/4$ to both sides completes the square, and the positive root is

$$x=-\frac A2+\sqrt{\frac{A^2}{4}+B(t+\tau)}.$$

For $x\ll A/2$ the growth rate is $dx/dt\approx B/A$, which is the linear coefficient. For $x\gg A$ the term $Ax$ is small and $x^2\approx B(t+\tau)$, so $B$ is the parabolic coefficient. At $x=A/2$ the resistance of the oxide, $x/D$, equals that of interface and film together.

**Q.** Then put the pressure in.

**A.** Substitute $C^*=Hp$:

$$B=\frac{2DH}{N}\,p,\qquad \frac BA=\frac{H}{N(1/k+1/h)}\,p,\qquad A=2D\left(\frac1k+\frac1h\right).$$

Both coefficients are proportional to $p$, and $A$ does not contain it. Pressure raises the concentration that drives all three stages and leaves their resistances alone. The fraction $C_i/C^*$ at a given thickness is likewise independent of pressure.

**Q.** So Henry's law is what keeps $A$ fixed?

**A.** Not by itself. Henry's law supplies the factor $p$ in $C^*$. The constancy of $A$ comes here from linearity: it is assured when $D$, $k$ and $h$ do not depend on concentration or pressure and the reaction is first order. The two ingredients can fail separately, so it is worth keeping them apart.

**Q.** I would like to see numbers before I look for failures.

**A.** Take round parameters in the regime of steam oxidation of silicon near 1000 °C, all of them rough: $T=1273$ K, $D=6\times10^4$ nm²/s, $k=600$ nm/s, $H=4\times10^{16}$ cm⁻³/Torr and $N=4.4\times10^{22}$ cm⁻³. The steam is diluted in an inert carrier at fixed total pressure, with $h_g=1$ cm/s, and the initial oxide is 20 nm thick.

At this temperature the gas holds $7.586\times10^{15}$ molecules per cm³ for each Torr. Hence

$$h=\frac{7.586\times10^{15}}{4\times10^{16}}\times10^7\ \text{nm/s}\approx1.90\times10^6\ \text{nm/s}.$$

This is far larger than $k$, so the film hardly matters: $A$ is 200.00 nm without it and 200.06 nm with it. At 600 Torr, $C^*=2.4\times10^{19}$ cm⁻³ and

$$B=2(6\times10^4)\frac{2.4\times10^{19}}{4.4\times10^{22}}\times60\approx3927\ \text{nm}^2/\text{min},$$

or 0.236 µm²/h. Dividing by $A$ gives $B/A=19.6$ nm/min. The initial oxide contributes $x_0^2+Ax_0=400+4001=4401$ nm², so $\tau=4401/3927=1.12$ min. After 60 min,

$$x=-100.03+\sqrt{10006+3927.3\times60+4401}\approx400\ \text{nm}.$$

The same steps at the other pressures give:

| $p$ (Torr) | $B$ (nm²/min) | $B/A$ (nm/min) | $x$ at 60 min (nm) |
|---|---|---|---|
| 150 | 982 | 4.91 | 171 |
| 300 | 1964 | 9.82 | 264 |
| 600 | 3927 | 19.6 | 400 |

**Q.** Your last column contradicts you. Four times the pressure gives 400 nm instead of 171 nm, a factor of 2.3. That is neither proportional nor a square root.

**A.** The coefficients are proportional to pressure; the thickness is not. Hold $t$ and $x_0$ fixed and start from

$$x^2+Ax-x_0^2-Ax_0=Bt.$$

Since $B\propto p$ and $A$ is fixed, a small change of pressure gives

$$(2x+A)\,dx=t\,dB=Bt\,\frac{dp}{p}.$$

Replace $Bt$ by the left side of the previous equation and divide by $x(2x+A)$:

$$\frac{d\ln x}{d\ln p}=\frac{x^2+Ax-x_0^2-Ax_0}{x(2x+A)}.$$

For $x_0=0$ this is $(x+A)/(2x+A)$, which falls from 1 in thin oxide to 1/2 in thick oxide. With an initial oxide it starts from 0, because the thickness already present does not respond to pressure. At 600 Torr and 60 min the exponent is 0.589. The oxide is then twice as thick as $A$, and the behaviour is still between the two limits.

**Q.** Is there any statement about thickness as clean as the one about the coefficients?

**A.** Yes. In the equation for $Bt$ above, pressure and time enter only through the product $pt$. For given $x_0$ and temperature, equal products give equal thickness. Thus 60 min at 600 Torr and 240 min at 150 Torr both give 400 nm. To reach 300 nm takes

$$t=\frac{300^2+200.06\times300-4401}{3927.3}\approx37.1\ \text{min}$$

at 600 Torr, and four times as long, 148 min, at 150 Torr. The offset $\tau$ follows the same rule. It is the time the initial oxide would have taken to grow from nothing under the present conditions, so it varies as $1/p$: 4.48 min at 150 Torr against 1.12 min at 600 Torr. A value of $\tau$ found at one pressure must not be carried over to another.

**Q.** All this rests on the uniform flux. You promised to return to it.

**A.** The assumption can be dropped by solving the diffusion problem in time,

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial y^2},\qquad 0<y<x(t).$$

At $y=0$ the inward flux is $h(C^*-C_0)$. At the moving interface,

$$-D\frac{\partial C}{\partial y}=kC_i+C_i\frac{dx}{dt},\qquad N\frac{dx}{dt}=kC_i.$$

The term $C_i\,dx/dt$ is the oxidant left dissolved in the newly formed oxide. I integrated these equations numerically and fitted the thicknesses between 1 and 240 min to $t=x^2/B+(A/B)x+\text{constant}$. The fitted $A$ is 200.06 nm at all three pressures. From 150 to 600 Torr the fitted $B$ and $B/A$ each rise by a factor of 3.9995.

**Q.** Why not 4?

**A.** The stored oxidant accounts for the difference, as the diffusion-limited case shows. There $C_i=0$ and the gas film is negligible. Try $x=2\lambda\sqrt{Dt}$ with

$$C=C^*\left[1-\frac{\operatorname{erf}\!\big(y/2\sqrt{Dt}\big)}{\operatorname{erf}\lambda}\right].$$

This satisfies the diffusion equation, equals $C^*$ at $y=0$ and vanishes at $y=x$. The derivative of $\operatorname{erf}z$ is $(2/\sqrt\pi)e^{-z^2}$, so the flux at the interface is

$$-D\frac{\partial C}{\partial y}=C^*\sqrt{\frac{D}{\pi t}}\,\frac{e^{-\lambda^2}}{\operatorname{erf}\lambda}.$$

It must equal $N\,dx/dt=N\lambda\sqrt{D/t}$, which requires

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=s,\qquad s=\frac{C^*}{N}.$$

For small $\lambda$, use $e^{\lambda^2}\approx1+\lambda^2$ and $\operatorname{erf}\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$. The left side becomes $2\lambda^2(1+2\lambda^2/3)$. To leading order $2\lambda^2=s$; putting this into the small correction gives $2\lambda^2\approx s(1-s/3)$. Therefore

$$\frac{x^2}{t}=4\lambda^2D\approx\frac{2DC^*}{N}\left(1-\frac{C^*}{3N}\right).$$

At 600 Torr $C^*/N=5.45\times10^{-4}$, so the simple $B$ is too large by about 0.018 %. The error is itself proportional to pressure, and hence four times smaller at 150 Torr. The ratio should then fall short of 4 by a relative $1.4\times10^{-4}$, which gives 3.9995. Strict proportionality of $B$ thus belongs to the limit $C^*\ll N$. This argument covers $B$ only. With this fast film the storage correction to the growth rate fades in thin oxide: at 600 Torr it is about $0.3\,C^*/N$ at 120 nm but only $0.02\,C^*/N$ at 2 nm. The fitted $B/A$ shows the same shortfall as $B$ because most of the fitted thicknesses exceed 100 nm; the thin-oxide rate itself comes much closer to the factor 4.

**Q.** Your gas film is so fast that it drops out. Perhaps $A$ would move if the film mattered.

**A.** Make it slow on purpose: $h=1200$ nm/s, twice $k$. Then

$$A=2(6\times10^4)\left(\frac1{600}+\frac1{1200}\right)=300\ \text{nm}.$$

The same numerical integration and fit give 300.0 nm at both 150 and 600 Torr. A slow film changes $A$ but does not make it depend on pressure, as long as $h$ is the same in both runs.

**Q.** And if I raise the total pressure, instead of diluting less?

**A.** Then $h_g$ may change. Diffusivity in a dilute gas varies inversely with total pressure, so for a film of fixed thickness a tenfold rise in total pressure lowers $h_g$ tenfold. In the example this moves $A$ from 200.06 to 200.63 nm, about 0.3 %. The shift is small here because the interface resistance dominates. A reactor with a poor gas supply would not have that protection.

**Q.** Suppose the reaction is not first order.

**A.** Then $A$ does move. Let $F=k_mC_i^m$ and neglect the film. In very thin oxide $C_i\to C^*$, so the growth rate is $k_m(C^*)^m/N\propto p^m$. In very thick oxide $C_i$ is much smaller than $C^*$, so $F\to DC^*/x$ and the parabolic coefficient is still proportional to $p$. The ratio of the two coefficients therefore varies as

$$A_{\rm app}\propto\frac{p}{p^m}=p^{1-m}.$$

Take $m=0.8$ and choose $k_m$ so that the thin-oxide rate at 600 Torr is unchanged. The apparent $A$ is then 200 nm at 600 Torr but 152 nm at 150 Torr, a fall of 24 %. I call it apparent because growth between the limits no longer follows the linear-parabolic equation; the number is only the ratio of the two limiting coefficients. A linear-parabolic fit over a finite range of thickness would give different values of $A$, and they need not fall by the same percentage.

**Q.** That breaks the linearity. Can Henry's law break instead? Water reacts with silica when it dissolves.

**A.** Yes. One water molecule can open a bridge between two silicon atoms and form two hydroxyl groups. Equilibrium then makes the square of the hydroxyl concentration proportional to the concentration of molecular water, at low hydroxyl content. If molecular water obeys Henry's law, hydroxyl varies as $\sqrt p$.

The consequence depends on which species moves. If hydroxyl is immobile and molecular water carries the flux, the steady flux formula is unchanged, with $D$, $H$ and $k$ referring to the molecular species. The bound part only adds to the storage. If instead the concentration of the mobile species itself followed $\sqrt p$, then $C^*$ and both coefficients would follow $\sqrt p$. Matched at 600 Torr, $B$ at 150 Torr would be 1964 nm²/min instead of 982, twice as large. Yet $A$ would stay fixed, provided that diffusion and reaction remained linear and the film negligible. A constant $A$ is therefore no evidence for Henry's law; the pressure dependence of $B$ is the more direct check, if $D$ is known to be constant.

**Q.** How close is any of this to a real furnace?

**A.** For steam on silicon near 1000 °C and atmospheric pressure, rough values are a few tenths of a µm²/h for $B$ and, on (111) wafers, about 0.2 µm for $A$, so the example has the right size. On (100) wafers the linear coefficient is smaller, and $A$ is larger by a factor of roughly 1.7. The value of $N$ corresponds to two water molecules per SiO₂ unit. The split into $D$, $H$ and $k$ is less certain than the coefficients: with a negligible film, only the products $DH$ and $kH$ enter $B$ and $B/A$. The $H$ used here puts about five times the gas-phase density into the solid, which is more likely a total water content, hydroxyl included, than molecular water alone. The storage figures (0.018 % and 3.9995) depend on $H$ itself and are therefore only illustrative. The same amount held as immobile hydroxyl gives an error of similar size, about 0.03 % at 600 Torr, which varies as $\sqrt p$. The film speed is an order-of-magnitude choice. In dry oxygen the first-order assumption is doubtful: the linear coefficient rises less than proportionally, with an exponent of roughly 0.7 to 0.8. The calculation for $m=0.8$ illustrates how such an exponent moves $A$, but it uses steam parameters, and the power law only describes the exponent without explaining its mechanism. Dry oxidation also has a fast initial stage, up to a few tens of nanometres, which this model does not describe.

**Q.** If I measured $A$ at two pressures and found a 4 % difference, would that refute the model?

**A.** Not before you had checked the temperature. Take rough activation energies of 0.8 eV for $B$ and 2.0 eV for $B/A$. A wafer 5 K hotter then has $B$ larger by 2.9 % and $B/A$ larger by 7.4 %. Their quotient gives

$$\frac{A_{\rm hot}}{A}=\frac{1.0289}{1.0739}\approx0.958,$$

a fall of 4.2 %. Here that exceeds the shift from a tenfold slower gas film and the error from stored oxidant. To test the constancy of $A$ to better than a few per cent, the temperature must be held much closer than 5 K.

**Q.** What would convince you that the model had failed?

**A.** At well-controlled temperature and fixed total pressure, I would grow oxides with equal products $pt$ on equal starting layers. Different thicknesses would show that at least one assumption had failed. To find which, I would compare the limits. If $B\propto p$ but $B/A$ rises more slowly, a reaction order below one is a natural suspect. If both rise more slowly by the same factor, so that $A$ stays put, the solubility is the first thing to examine.

## Computed values

```
Temperature: 1273 K; initial oxide: 20 nm
D: 6e+04 nm^2/s; k: 600 nm/s
H: 4.00e+16 cm^-3/Torr; N: 4.40e+22 cm^-3
Gas-film speed h_g: 1.0 cm/s
Gas density per pressure: 7.586e+15 cm^-3/Torr
Film coefficient h: 1.896e+06 nm/s; k/h: 3.16e-04
A without film: 200.00 nm; with film: 200.06 nm
p = 150 Torr: C* = 6.00e+18 cm^-3
  B = 981.8 nm^2/min; B/A = 4.908 nm/min
  fitted A = 200.06 nm; B = 981.8 nm^2/min
  tau = 4.483 min
  x at 60 min: formula 170.74 nm, simulated 170.73 nm
  time to 300 nm = 148.31 min
p = 300 Torr: C* = 1.20e+19 cm^-3
  B = 1963.6 nm^2/min; B/A = 9.815 nm/min
  fitted A = 200.06 nm; B = 1963.5 nm^2/min
  tau = 2.241 min
  x at 60 min: formula 263.60 nm, simulated 263.58 nm
  time to 300 nm = 74.16 min
p = 600 Torr: C* = 2.40e+19 cm^-3
  B = 3927.3 nm^2/min; B/A = 19.630 nm/min
  fitted A = 200.06 nm; B = 3926.5 nm^2/min
  tau = 1.121 min
  x at 60 min: formula 400.01 nm, simulated 399.97 nm
  time to 300 nm = 37.08 min
B at 600 Torr: 0.2356 um^2/h
Fitted ratios 600/150 Torr: B 3.9995, B/A 3.9995
Slow film h = 1200 nm/s: A formula 300.00 nm
  fitted A: 300.00 nm (low p), 299.99 nm (high p)
Simulated x: 399.97 nm (600 Torr, 60 min), 400.00 nm (150 Torr, 240 min)
Pressure exponent at 600 Torr, 60 min: formula 0.5890, simulated 0.5890
C_i/C* at 600 Torr, 60 min: 0.2000
Storage: C*/N = 5.45e-04; B overestimated by 0.0182 %
A if h_g falls tenfold: 200.63 nm
Order 0.8: apparent A 151.6 nm (150 Torr), 200.0 nm (600 Torr)
Square-root solubility matched at 600 Torr: B at 150 Torr = 1963.6 nm^2/min
Activation energies: B 0.8 eV, B/A 2.0 eV
5 K hotter: B +2.89 %, B/A +7.39 %, A -4.19 %
```
